# A 2π pulse in two detuning classes

**What I want.** A pulse that crosses a resonant absorber without loss, and its velocity, from the fewest absorber classes that still contain inhomogeneous detuning. I then compare the answer with the formula for a general line.

## Model and conventions

I take a model semiconductor slab containing point defects, each with one optical transition between a ground state $g$ and an excited state $e$. The slab is cold, and I leave dephasing and decay out of the equations. The host has a constant real refractive index $n$, and every defect sees the macroscopic field.

The field is $E=\mathcal E(z,t)\cos(\omega t-kz)$ with $k=n\omega/c$. The real dipole matrix element along it is $d$, and $\Omega=d\mathcal E/\hbar$. The detuning is $\Delta=\omega_{eg}-\omega$. In the rotating-wave approximation, with $w$ the excited minus the ground population and the dipole per defect written as $d\,[u\cos(\omega t-kz)+v\sin(\omega t-kz)]$,

$$\dot u=\Delta v,\qquad \dot v=-\Delta u-\Omega w,\qquad \dot w=\Omega v .$$

All defects start in the ground state, so $u=v=0$ and $w=-1$.

For an envelope that varies slowly over an optical period and a wavelength, the part of the wave equation proportional to $\sin(\omega t-kz)$ gives

$$\frac{\partial\Omega}{\partial z}+\frac nc\frac{\partial\Omega}{\partial t}=-\kappa\langle v\rangle,\qquad \kappa=\frac{N\omega d^2}{2n\varepsilon_0\hbar c},$$

where $N$ is the defect density and $\langle\cdot\rangle$ averages over detunings. The cosine part requires $\langle u\rangle=0$ if the phase is to stay fixed.

**Smallest choice.** I put half the defects at $\Delta=+\delta$ and half at $\Delta=-\delta$. A single detuned class would leave $\langle u\rangle\neq0$; the pair cancels it.

## Closed solution

I try $\Omega=(2/\tau)\,\mathrm{sech}\,x$ with $x=(t-z/V)/\tau$. Its area is

$$\int_{-\infty}^{\infty}\Omega\,dt=2\int_{-\infty}^{\infty}\mathrm{sech}\,x\,dx=2\pi .$$

With $F=1/(1+\Delta^2\tau^2)$, the Bloch equations are solved by

$$u=2F\Delta\tau\,\mathrm{sech}\,x,\qquad v=-2F\,\mathrm{sech}\,x\tanh x,\qquad w=-1+2F\,\mathrm{sech}^2x .$$

The equation for $v$ is the one that fixes $F$. Its left side, $dv/dx$, is $2F\,\mathrm{sech}\,x-4F\,\mathrm{sech}^3x$. Its right side is $(2-2F\Delta^2\tau^2)\,\mathrm{sech}\,x-4F\,\mathrm{sech}^3x$. They agree when $F(1+\Delta^2\tau^2)=1$.

Both classes return to $w=-1$ after the pulse, so no energy stays behind. Since $u$ is odd in $\Delta$, the pair gives $\langle u\rangle=0$. Since $v$ is even, both classes drive the field with the same time dependence as $\partial\Omega/\partial t$. The wave equation becomes

$$\left(\frac nc-\frac1V\right)\left(-\frac{2}{\tau^2}\right)=2\kappa F ,$$

and therefore

$$\boxed{S\equiv\frac1V-\frac nc=\frac{\kappa\tau^2}{1+\delta^2\tau^2}}$$

$S$ is the extra delay per unit length.

**Second route, through the energy.** I multiply the wave equation by $\Omega$ and use $\Omega v=\dot w$. For a function of $t-z/V$ alone, one integration in time gives $S\,\Omega^2/2=\kappa(\langle w\rangle+1)$. At the peak $\Omega^2=4/\tau^2$, so $S=\kappa\tau^2p$, where $p=(1+\langle w\rangle)/2=1/(1+\delta^2\tau^2)$ is the excited fraction at that moment. The delay is set by the energy that the defects hold and then return.

## Numbers for the pair

All parameters are assumed, for a model system:

- refractive index $n=$ 3.5, vacuum wavelength 1000 nm
- defect density 10¹⁶ cm⁻³
- dipole $d=e\times$ 0.02 nm, with $e$ the elementary charge
- detuning $\delta=$ 2 × 10¹⁰ s⁻¹
- pulse parameter $\tau=$ 100 ps, slab length 1 mm

These give $\kappa=$ 9.87 × 10¹³ m⁻¹ s⁻¹ and $\delta\tau=$ 2.00. At the pulse peak the excited fraction is 0.200, and the field amplitude is $2\hbar/(d\tau)=$ 6.58 kV/cm.

The extra delay is $S=$ 197 ps/mm, against $n/c=$ 11.7 ps/mm for the host. So $V=$ 4.78 × 10⁶ m/s, or 0.0160 of $c$. Across the slab the pulse falls behind one in the bare host by 197 ps.

I check the slow-envelope premise on this solution: $1/(\omega\tau)=$ 5.31 × 10⁻⁶ and $1/(kV\tau)=$ 9.51 × 10⁻⁵, both below one thousandth.

## The general statement

For a symmetric normalized line $g(\Delta)$ the same functions $u,v,w$ apply to each class, and $\langle u\rangle=0$ by symmetry. Averaging $F$ gives

$$\frac1V-\frac nc=\kappa\tau^2\int_{-\infty}^{\infty}\frac{g(\Delta)\,d\Delta}{1+\Delta^2\tau^2}.$$

To replace $\kappa$ by an absorption coefficient, I switch on a weak steady field at $t=0$ and keep $w=-1$. Then $v=\Omega\sin(\Delta t)/\Delta$. For a smooth line the average tends to $\pi g(0)\Omega$ at late times. The amplitude therefore decays at the rate $\pi\kappa g(0)$ per unit length, and the intensity at $\alpha=2\pi\kappa g(0)$. With $g(0)\neq0$,

$$\frac1V-\frac nc=\frac{\alpha\tau^2}{2\pi g(0)}\int_{-\infty}^{\infty}\frac{g(\Delta)\,d\Delta}{1+\Delta^2\tau^2}.$$

If $g$ is nearly constant over a width of several $1/\tau$, the integral tends to $\pi g(0)/\tau$ and the right side to $\alpha\tau/2$.

**A line that can be averaged in closed form.** For a Lorentzian of half width $\Gamma$ at half maximum, $g(0)=1/(\pi\Gamma)$ and $\alpha=2\kappa/\Gamma$. The average of $F$ is $1/(1+\Gamma\tau)$, so

$$S_{\rm L}=\frac{\kappa\tau^2}{1+\Gamma\tau}=\frac{\alpha\tau}{2}\,\frac{\Gamma\tau}{1+\Gamma\tau}.$$

## Comparison

I set $\Gamma=\delta$ and keep $\kappa$ the same. Delays are in ps/mm.

| $\tau$ (ps) | $\delta\tau$ | pair, $S$ | Lorentzian, $S_{\rm L}$ | broad-line value, $\alpha\tau/2$ |
|---:|---:|---:|---:|---:|
| 20 | 0.400 | 34.0 | 28.2 | 98.7 |
| 100 | 2.00 | 197 | 329 | 494 |
| 500 | 10.0 | 244 | 2240 | 2470 |

What I read from it:

1. For $\delta\tau\to0$ both lines give $S\to\kappa\tau^2$. The pulse spectrum then covers all classes, and the shape of the line drops out.
2. The two delays are equal at $\delta\tau=1$, because $S_{\rm L}/S=(1+\delta^2\tau^2)/(1+\delta\tau)$.
3. For long pulses they separate. The logarithmic slope $d\ln S/d\ln\tau$ is $2/(1+\delta^2\tau^2)$ for the pair and $(2+\Gamma\tau)/(1+\Gamma\tau)$ for the Lorentzian. The first tends to 0 and the second to 1.
4. The pair therefore saturates at $\kappa/\delta^2=$ 247 ps/mm. This agrees with the general limit $S/\tau\to\pi\kappa g(0)$: the pair has no defects near $\Delta=0$, and its $S/\tau$ tends to zero.

The Lorentzian also shows what the 2π area achieves. Its absorption coefficient is $\alpha=$ 9.87 mm⁻¹, so weak steady resonant light leaves the slab length with the fraction 5.17 × 10⁻⁵ of its intensity. The 2π pulse in the same line keeps its shape and energy, and pays with the delay $S_{\rm L}$.